# Transcorrelated plane-wave convergence for two contact-interacting particles on a ring

## Problem

Two particles of mass 1 move on a ring of length $L$, with $H=-\tfrac12\partial_1^2-\tfrac12\partial_2^2+g\,\delta(x_1-x_2)$ in Hartree atomic units. The total momentum is zero. The basis consists of the pairs $(k,-k)$ with $k=2\pi n/L$, $|n|\le N$, built from $M=2N+1$ single-particle plane waves. The correlator is $u(x)=L^{-1}\sum_k\tilde u(k)e^{ikx}$, $x=x_1-x_2$, with $\tilde u=-g/k^2$ for $|n|\ge n_c\ge1$ and $\tilde u=0$ otherwise; $n_c$ stays fixed as $M$ grows.

(a) Find the exact states even in $x$ and the leading error of the energy $E_M$ from diagonalizing $H$ in the basis.

(b) Construct the matrix of $\bar H=e^{-u}He^{u}$.

(c) Find the leading error of its eigenvalue, with sign and coefficient, and the order of the remainder.

(d) What happens if the tail is $-\alpha g/k^2$, or if the momentum sum in $(u')^2$ is cut at the basis edge?

(e) Treat the odd states, and the Rayleigh quotient of $H$ with $e^u\phi_M$, where $\phi_M$ is the right eigenvector of the matrix.

(f) Evaluate for the model $L=10$ bohr, $g=1$ hartree·bohr.

## Solution

### Two tools

Fourier coefficients are $F_k=L^{-1}\int_0^L F e^{-ikx}dx$. Let $F$ be periodic, smooth on $(0,L)$, and let its first discontinuous derivative be the $j$-th, with jump $J$ at $x=0$. Then $F^{(j+1)}$ contains $J\delta(x)$, whose coefficient is $J/L$, while its regular part has coefficients that vanish at large $k$. Differentiation multiplies by $ik$, so
$$F_k\to \frac{J}{L\,(ik)^{j+1}}.$$
For even or odd $F$ alternate derivatives are continuous at $0$, and the next term is smaller by $k^{-2}$.

The midpoint rule gives $\sum_{n>N}n^{-p}=(N+\tfrac12)^{1-p}/(p-1)$ up to a relative $O(N^{-2})$. With $N+\tfrac12=M/2$ and both signs of $n$,
$$\sum_{|n|>N}n^{-2}\simeq\frac4M,\qquad\sum_{|n|>N}n^{-4}\simeq\frac{16}{3M^3},\qquad\sum_{|n|>N}n^{-6}\simeq\frac{64}{5M^5}.$$
The basis edge is $K=\pi M/L$. The asymptotic laws below need $K$ large compared with $|g|$, $|E|^{1/2}$ and $2\pi n_c/L$.

### (a) Exact states and the bare basis

At zero total momentum the state depends on $x$ alone, $\partial_1=\partial$, $\partial_2=-\partial$, and $H=-\partial^2+g\delta(x)$ with period $L$. Integrating $H\psi=E\psi$ across $x=0$ gives $\psi'(0^+)-\psi'(0^-)=g\psi(0)$, so an even state (bosons, or a spin singlet) has $\psi'(0^+)=g\psi(0)/2$. An even periodic function is also symmetric about $L/2$, so $\psi=\cos\kappa(x-L/2)$ on $(0,L)$ and $E=\kappa^2$. With $y=\kappa L/2$ the cusp condition reads $\kappa\sin y=\tfrac g2\cos y$, and $\int_0^L\psi^2dx=\tfrac L2+\tfrac{\sin2y}{2\kappa}$:
$$y\tan y=\frac{gL}{4},\qquad \rho_0\equiv\frac{\psi(0)^2}{\int\psi^2}=\frac{\cos^2y}{\frac L2\left(1+\frac{\sin 2y}{2y}\right)}.$$
For $g<0$ the lowest state is $\cosh\kappa(x-L/2)$ with $E=-\kappa^2$, $y\tanh y=|g|L/4$, and hyperbolic functions in $\rho_0$.

In the basis $H_{kk'}=k^2\delta_{kk'}+g/L$. The eigenvalue equation gives $c_k=-(g/L)\sigma/(k^2-E_M)$ with $\sigma=\sum c_k$. Summing over $k$ and dividing by $g\sigma$,
$$F_N(E_M)=0,\qquad F_N(\epsilon)=\frac1g+\frac1L\sum_{|n|\le N}\frac1{k^2-\epsilon}.$$
The exact energy obeys $F_\infty(E)=0$. Since $F_N$ is $F_\infty$ minus the terms with $|n|>N$, and $\Delta=E_M-E$ is small,
$$F_\infty'\Delta+\tfrac12F_\infty''\Delta^2+\dots=\frac1L\sum_{|n|>N}\frac{1}{k^2-E_M}\simeq\frac1L\Big(\frac{L}{2\pi}\Big)^2\frac4M=\frac{L}{\pi^2M}.$$
The exact coefficients are $\psi_k=-g\psi(0)/[L(k^2-E)]$. Parseval's relation gives $\int\psi^2=L\sum\psi_k^2=g^2\psi(0)^2F_\infty'$, that is $F_\infty'=1/(g^2\rho_0)$. Hence
$$E_M-E=\frac{C_1}{M}+O(M^{-2}),\qquad C_1=\frac{g^2\rho_0L}{\pi^2}.$$
The error is positive, as the variational principle requires, and the $M^{-2}$ term comes from $F_\infty''$. The slow rate reflects the cusp: $\psi_k\sim k^{-2}$, so the missing kinetic energy $\sum k^2\psi_k^2$ falls as $K^{-1}$.

### (b) The transcorrelated matrix

Differentiating the series twice gives $u''=(g/L)\sum_{|n|\ge n_c}e^{ikx}=g\delta(x)-(g/L)\sum_{|n|<n_c}e^{ikx}$. For $n_c=1$ the even, zero-mean solution of $u''=g\delta-g/L$ is a parabola, and larger $n_c$ removes finitely many cosines. On $(0,L)$,
$$u=g\Big(\frac x2-\frac{x^2}{2L}-\frac L{12}\Big)+\frac{2g}{L}\sum_{n=1}^{n_c-1}\frac{\cos kx}{k^2}.$$
Thus $u'(0^+)=g/2$, the cusp of $\ln\psi$, and $u'''(0^+)=0$, because $u''$ on $(0,L)$ is a finite cosine sum.

For each particle $e^{-u}\partial_i^2e^{u}=\partial_i^2+2(\partial_iu)\partial_i+\partial_i^2u+(\partial_iu)^2$, with $\partial_1u=u'$, $\partial_2u=-u'$. Multiplying by $-\tfrac12$ and adding gives the kinetic energy minus $\big[u'(\partial_1-\partial_2)+u''+u'^2\big]$. On functions of $x$, $\partial_1-\partial_2=2\partial$:
$$\bar H=-\partial^2+V,\qquad V=-2u'\partial-u'^2+\frac gL\sum_{|n|<n_c}e^{ikx}.$$
The delta function has cancelled against $u''$. The factor $e^{u}$ is bounded and positive, so $\bar H$ has the spectrum of $H$, but the term $-2u'\partial$ makes it non-Hermitian.

Matrix elements are defined without products of distributions by the symmetric form $h(a,b)=\int a'b'\,dx+g\,a(0)b(0)$, through $\langle a|\bar H|b\rangle=h(e^{-u}a,e^{u}b)$. For $a=e^{-ikx}$, $b=e^{ik'x}$, $q=k-k'=2\pi m/L$,
$$\bar H_{kk'}=\frac gL+\frac1L\int(-u'-ik)(u'+ik')e^{-iqx}dx=\frac gL+k^2\delta_{kk'}-i(k+k')(u')_q-(u'^2)_q .$$
Here $(u')_q=iq\tilde u(q)/L=-ig/(Lq)$ for $|m|\ge n_c$ and zero otherwise. For $|m|\ge n_c$ the first and third terms combine to $\frac{g}{Lq}[(k-k')-(k+k')]=-2gk'/(Lq)$. The last term is the convolution $\sum_p(u')_p(u')_{q-p}$. With $[\cdot]=1$ if the condition holds and $0$ otherwise,
$$\bar H_{kk'}=k^2\delta_{kk'}+\frac gL[|m|<n_c]-\frac{2gk'}{Lq}[|m|\ge n_c]-\frac{g^2}{4\pi^2}S_m,$$
$$S_m=-\sum_{|n|,|m-n|\ge n_c}\frac1{n(m-n)} .$$
For $n_c=1$, $S_0=2\sum_{n\ge1}n^{-2}=\pi^2/3$. For $m\ne0$, write $\frac1{n(m-n)}=\frac1m\big(\frac1n+\frac1{m-n}\big)$. The sum of $1/n$ over $n\ne0$ cancels in pairs, so leaving out $n=m$ gives $-1/m$; the other piece gives the same, and $S_m=2/m^2$. For larger $n_c$ the finitely many terms with $|n|<n_c$ or $|m-n|<n_c$ are removed. They pair up as $\frac{1}{n(m-n)}-\frac1{n(m+n)}=\frac{2}{m^2-n^2}$, so $S_m=O(m^{-2})$ still holds. The matrix was tested against quadrature of the form $h$ for $|n|\le6$, $n_c=1,3$, to $10^{-11}$ hartree.

### (c) Error of the transcorrelated eigenvalue

**Right eigenfunction.** It is $\phi=e^{-u}\psi$. Near $x=0^+$, where $\psi\neq0$, let $f=\psi'/\psi$. From $\psi''=-E\psi$, $f'=-(E+f^2)$ and $f''=-2ff'=2f(E+f^2)$. With $f(0^+)=g/2$ and
$$A=E+g^2/4,$$
$f''(0^+)=gA$. The function $\lambda=\ln|\phi|$ has $\lambda'(0^+)=g/2-g/2=0$ and $\lambda'''(0^+)=f''-u'''=gA$. Since $\phi'''=\phi(\lambda'''+3\lambda'\lambda''+\lambda'^3)$, $\phi'''(0^+)=gA\phi(0)$. As $\phi$ is even, $\phi'$ and $\phi''$ are continuous and $\phi'''$ jumps by $J=2gA\phi(0)$:
$$\phi_k\to\frac{2gA\,\phi(0)}{Lk^4}.$$

**Left eigenfunction.** With $\chi=e^{u}\psi$, $\langle\chi|\bar H|v\rangle=h(\psi,e^uv)=E\int\psi e^uv=E\langle\chi|v\rangle$ for any trigonometric polynomial $v$, where $\langle\chi|v\rangle=\int\chi v\,dx=L\sum\chi_{-k}v_k$. The logarithmic slope of $\chi$ at $0^+$ is $g/2+g/2=g$, so $\chi'$ jumps by $2g\chi(0)$ and
$$\chi_k\to-\frac{2g\,\chi(0)}{Lk^2},\qquad\chi\phi=\psi^2 .$$
The transformation removes the cusp on the right and doubles it on the left.

**Error identity.** Let $P$ project on the basis, $Q=1-P$, and $P\bar H\phi_M=E_M\phi_M$. Then $E\langle\chi|\phi_M\rangle=\langle\chi|(P+Q)\bar H\phi_M\rangle=E_M\langle\chi|\phi_M\rangle+\langle\chi|Q\bar H\phi_M\rangle$. Since $Q\partial^2\phi_M=0$,
$$(E_M-E)\langle\chi|\phi_M\rangle=-\langle Q\chi|V|\phi_M\rangle .$$
No approximation has been made. Write $\phi_M=\phi-Q\phi+\eta$ with $\eta$ inside the basis:
$$(E_M-E)\langle\chi|\phi_M\rangle=-\langle Q\chi|V|\phi\rangle+\langle Q\chi|V|Q\phi\rangle-\langle Q\chi|V|\eta\rangle .$$

**First term.** From $\bar H\phi=E\phi$, $(V\phi)_k=(E-k^2)\phi_k$. With $\chi_{-k}=\chi_k$ and $\chi(0)\phi(0)=\psi(0)^2$,
$$-\langle Q\chi|V|\phi\rangle\simeq L\sum_{|n|>N}k^2\chi_k\phi_k=-\frac{4g^2A\psi(0)^2}{L}\Big(\frac L{2\pi}\Big)^4\frac{16}{3M^3},$$
with relative corrections $O(M^{-2})$ from $E/k^2$, from the next tail terms and from the midpoint rule.

**Second term.** The part $-2gk'/(Lq)$ of $V$ gives $(4g^2\chi(0)J/L^2)\sum 1/[k^2k'^3(k-k')]$. The summand has degree $-6$ and there are two sums, so the size could be $K^{-4}$. For magnitudes $k,k'>K$ the four sign choices add to
$$\frac{2}{k^2k'^3}\Big[\frac1{k-k'}-\frac1{k+k'}\Big]=\frac{4}{k^2k'^2(k^2-k'^2)} .$$
This is antisymmetric under $k\leftrightarrow k'$, the domain $|n-n'|\ge n_c$ is symmetric and the sum converges absolutely, so it vanishes. What is left are the opposite-sign terms with $|n-n'|<n_c$, a single sum of $k^{-6}$, hence $O(K^{-5})$. The other parts of $V$ have elements summable in $m$ and contribute of order $\sum|\chi_k\phi_k|=O(K^{-5})$.

**Third term.** Inserting the decomposition in $P(\bar H-E_M)\phi_M=0$ gives $P(\bar H-E_M)\eta=PVQ\phi+(E_M-E)P\phi$. For $|k|\ll K$ the first source is $(2g/L)\sum_Q\phi_{k'}=O(K^{-3})$, with an integrable logarithm as $|k|\to K$, and the second is $O(K^{-3})$ as well. We assume that $P(\bar H-E_M)P$ stays uniformly invertible away from $\phi_M$, which is the assumption that $\phi_M\to\phi$; it is not proved here. Then $\eta_{k'}\sim K^{-3}/k'^2$. Because $\eta$ is even, $V_{kk'}$ enters averaged over $\pm k'$, as $-2gk'^2/[L(k^2-k'^2)]$. Then $\sum_{k'}k'^2\eta_{k'}\sim K^{-2}$ and $\sum_Q\chi_k/k^2\sim K^{-3}$, a product $O(K^{-5})$; the remaining parts of $V$ give less. The same estimate yields $\langle\chi|\phi_M\rangle=\int\psi^2\,[1+O(K^{-3})]$.

Collecting, with $4\cdot16/(3\cdot16\pi^4)=4/(3\pi^4)$,
$$E_M-E=\frac{C_3}{M^3}+O(M^{-5}),\qquad C_3=-\frac{4g^2A\rho_0L^3}{3\pi^4}.$$
The order of the remainder rests on power counting and the stated assumption. $C_3$ contains $\chi(0)\phi(0)$, in which $e^{\pm u(0)}$ cancels, and $A$, which has no $n_c$; the cutoff first enters at $M^{-5}$. For $E>0$, $A>0$ and the energy approaches from below, so it is not an upper bound. For the bound state at $g<0$, $g^2/4=\kappa^2\tanh^2y$ and $A=-\kappa^2/\cosh^2y<0$, and the approach is from above. There $A$ becomes exponentially small in $|g|L$, because $\ln\psi\to g|x|/2$ near contact and no $|x|^3$ term is left.

### (d) Two ways of losing the rate

With $u\to\alpha u$ the slopes of $\ln\phi$ and $\ln\chi$ at $0^+$ are $(1\mp\alpha)g/2$, so $\phi_k\to-(1-\alpha)g\phi(0)/(Lk^2)$ and $\chi_k\to-(1+\alpha)g\chi(0)/(Lk^2)$. The identity holds unchanged and its first term is
$$L\sum_{|n|>N}k^2\chi_k\phi_k=(1-\alpha^2)\frac{g^2\psi(0)^2}{L}\sum_{|n|>N}k^{-2},$$
so $E_M-E\simeq(1-\alpha^2)C_1/M$; the other terms have degree $-4$ with two sums and are $O(K^{-2})$. The case $\alpha=0$ reproduces (a). The $M^{-1}$ term vanishes for $\alpha=\pm1$ and for no other real $\alpha$. The value $-1$ is the same calculation, since the symmetry of $h$ makes the matrix for $-u$ the transpose, with $k\to-k$, of that for $u$.

Now keep $\alpha=1$ but restrict $S_m$ to $|n|,|m-n|\le N$. For $0\le m\ll N$ the lost terms are $n>N$ and, by $n\to m-n$, an equal set. Each is $\sum_{n>N}\frac1{n(n-m)}\simeq\frac1m\ln\frac{M/2}{M/2-m}\simeq\frac2M\big(1+\frac mM\big)$. The matrix elements rise by $\frac{g^2}{\pi^2M}\big(1+\frac{|m|}M\big)$. A constant element $\gamma/L$ is a delta potential of strength $\gamma=g^2L/(\pi^2M)$, and non-Hermitian first-order theory gives the shift $\gamma\chi(0)\phi(0)/\langle\chi|\phi\rangle=\gamma\rho_0=C_1/M$. The leading bare error returns in full. The $|m|/M$ part is weighted by the coefficients of $\psi^2$, whose slope jumps by $2g\psi(0)^2$, so $(\psi^2)_q\to-gL\psi(0)^2/(2\pi^2m^2)$. Summing $|m|/m^2$ over both signs up to order $M$ gives a relative correction $b\ln M/M$ with $b=-gL/\pi^2$.

### (e) Odd states and the Rayleigh quotient

Odd states (spin triplets) are $\psi=\sin\kappa x$ with $\kappa=2\pi n/L$. They vanish at contact and the bare basis gives them without error once $|n|\le N$. The correlator introduces a singularity: $\phi=\phi'(0)\,x\,(1-g|x|/2+\dots)$, so $\phi''$ jumps by $-2g\phi'(0)$ and $\chi''$ by $+2g\chi'(0)$. Then $\phi_k\to-2g\phi'(0)/[L(ik)^3]$, $\chi_{-k}\to2g\chi'(0)/[L(-ik)^3]$, and $(ik)^3(-ik)^3=k^6$. The first term of the identity is $-4g^2\psi'(0)^2L^{-1}\sum k^{-4}$, the form found in (c) with $A\rho_0$ replaced by $\psi'(0)^2/\int\psi^2=2E/L$:
$$E_M-E\simeq-\frac{4g^2L^3}{3\pi^4M^3}\,\frac{2E}{L}.$$
For these states the correlator makes the result worse.

A Hermitian problem with a $k^{-4}$ vector would have an error $\sum k^2\phi_k^2\sim K^{-5}$; the rate in (c) is $K^{-3}$ because one factor $\phi_k$ is replaced by the rough $\chi_k$. The quadratic behaviour returns in the Rayleigh quotient $R_M$ of $H$ with $\psi_M=e^u\phi_M$, an upper bound for the ground state. With $d=\psi_M-\psi$ and $h(\psi,v)=E\int\psi v$, the terms linear in $d$ cancel: $(R_M-E)\int\psi_M^2=h(d,d)-E\int d^2$. The leading part is $\int e^{2u}(Q\phi')^2$; the terms with $u'$, $d(0)^2\sim K^{-6}$ and $\eta$ are $O(K^{-6})$ by the counting of (c). For $Kx\gg1$, $x\ll L$, the slowly varying sum gives $Q\phi'=-2\sum_{n>N}k\phi_k\sin kx\simeq-J\cos Kx/(\pi K^3x)$, so the weight is concentrated at $|x|\sim1/K$, where $e^{2u}\simeq e^{2u(0)}$. Using $e^{u(0)}\phi(0)=\psi(0)$,
$$R_M-E\simeq\frac{4g^2A^2\rho_0}{L}\Big(\frac L{2\pi}\Big)^6\frac{64}{5M^5}=\frac{C_5}{M^5},\qquad C_5=\frac{4g^2A^2\rho_0L^5}{5\pi^6}.$$
The correction $e^{2u}\simeq e^{2u(0)}(1+g|x|)$, with $\cos^2\to\tfrac12$ and both sides of contact, adds $gJ^2\ln K/(\pi^2K^6)$ to $\int(Q\phi')^2=J^2/(5\pi K^5)$, a relative term $b\ln M/M$ with $b=5gL/\pi^2$.

### (f) Numbers for $L=10$ bohr, $g=1$ hartree·bohr

All values are in the numerical output below; errors are relative to the exact solution of this model. The root of $y\tan y=2.5$ is $y=1.142227$, so $\kappa=0.2284454$ bohr$^{-1}$ and $E=0.05218729$ hartree $=1.420088$ eV. Then $\rho_0=0.172698/6.654603=0.0259517$ bohr$^{-1}$ and $A=0.302187$ hartree. With $4L^3/(3\pi^4)=13.688$,
$$C_1=\frac{0.259517}{\pi^2}=0.026295,\qquad C_3=-13.688\times0.302187\times0.0259517=-0.107345,$$
and $C_5=0.197201$, all in hartree.

For $M=3$, $n_c=1$, with $(2\pi/L)^2=0.394784$ and $2g^2/4\pi^2=0.050661$: $\bar H_{00}=0.1-1/12=0.016667$, $\bar H_{11}=0.394784+0.016667=0.411451$, $\bar H_{10}=-0.050661$ (the gradient term vanishes for $k'=0$), $\bar H_{01}=0.2-0.050661=0.149339$, $\bar H_{1,-1}=0.1-0.050661/4=0.087335$. On even vectors $(b,a,b)$ the matrix acting on $(a,b)$ has rows $(0.016667,\,0.298678)$ and $(-0.050661,\,0.498786)$, trace $0.515453$ and determinant $0.023444$. The lower root is $\tfrac12\big(0.515453-\sqrt{0.515453^2-4\times0.023444}\big)=0.05041$ hartree, which is $0.0018$ below $E$; the bare value $0.062431$ is $0.0102$ above.

Errors $E_M-E$ in hartree:

| $M$ | bare | TC, $n_c=1$ | $C_3/M^3$ |
|---|---|---|---|
| 11 | $2.495\times10^{-3}$ | $-7.567\times10^{-5}$ | $-8.065\times10^{-5}$ |
| 41 | $6.488\times10^{-4}$ | $-1.550\times10^{-6}$ | $-1.558\times10^{-6}$ |
| 161 | $1.638\times10^{-4}$ | $-2.571\times10^{-8}$ | $-2.572\times10^{-8}$ |

Between $M=401$ and $801$ the logarithmic slopes are $-1.0009$ (bare) and $-2.9999$ (both $n_c=1$ and $3$), and the error times $M^3$ at $M=801$ is $-0.107344$ and $-0.107342$ hartree. The bare error at $M=161$ exceeds $C_1/M=1.6332\times10^{-4}$ by $0.30\%$. The $k=0$ term of $F_\infty''$, namely $-2/(LE^3)$, accounts for it: it gives the relative shift $g^2\rho_0\Delta/(LE^3)=18.3\times1.633\times10^{-4}=0.30\%$.

The deviation from $C_3/M^3$, relative to it and multiplied by $M^2$, is $-7.7$ at $M=101,201,401$ for $n_c=1$, and $-20.4,-20.2,-20.0$ for $n_c=3$. An $M^{-4}$ term in the error would make these grow in proportion to $M$; the test requires them to stay below $300$ in magnitude up to $M=801$. The smaller error for $n_c=3$ at $M=11$, $-6.880\times10^{-5}$ hartree, is this larger negative remainder. At $n=100$ the quadrature coefficients of $\phi$ and $\chi$, divided by their tail formulas, are $0.99965$ and $0.99998$ for $n_c=1$. The error identity at $M=21$, $n_c=3$, with the outer sum stopped at $|n|=600$, gives $-1.105088\times10^{-5}$ against $-1.105094\times10^{-5}$ hartree.

For an error of $10^{-6}$ hartree the bare law gives $M=26295$, where the secular equation returns $1.0000\times10^{-6}$. The transcorrelated law gives $(0.107345\times10^6)^{1/3}=47.5$, and the first odd $M$ below the threshold is $49$.

With $n_c=2$ at $M=801$, the excited even state ($E=0.557065$, $A=0.807065$ hartree, $\rho_0=0.122828$ bohr$^{-1}$) has error times $M^3$ equal to $-1.356881$ against the formula's $-1.356891$. For $g=-0.4$ hartree·bohr, $E=-0.057569$ and $A=-0.017569$ hartree, $\rho_0=0.2000$ bohr$^{-1}$, and $13.688\times0.16\times0.017569\times0.2000=+0.007696$ hartree matches the computed value, including the reversed sign. The odd state with $E=0.394784$ hartree gives $-1.080762$ against $-13.688\times0.0789568=-1.08076$.

The limits in (d) and (e) were extracted from $c(M)=M^p\times$error as $[801\,c(801)-401\,c(401)]/400$. This removes a relative $1/M$ term but leaves $b\ln(801/401)/400=0.00173\,b$ from a term $b\ln M/M$. For $\alpha=0.5$ the limit is $0.7500\,C_1$, equal to $1-\alpha^2$. For the cut sum it is $0.9983\,C_1$, and $b=-10/\pi^2$ predicts $1-0.0018$. For the Rayleigh quotient it is $0.19880$ hartree, $0.8\%$ above $C_5$, where $b=50/\pi^2$ predicts $0.9\%$. The $M^{-5}$ law sets in late: at $M=41$ the error is $3.19\times10^{-9}$ hartree while $C_5/41^5=1.70\times10^{-9}$, and at $M=21$ it is $1.21\times10^{-7}$ against $4.8\times10^{-8}$. The subleading terms, whose non-logarithmic coefficient was not derived, are as large as the leading one there. Even so, at $M=41$ the quotient is about 500 times closer to $E$ than the transcorrelated eigenvalue from the same vector.

## Table of computed values

```
L = 10.0 bohr, g = 1.0 hartree bohr, 2pi/L = 0.628319 1/bohr
y = 1.14222685, kappa = 0.22844537 1/bohr
E exact = 0.0521872875 hartree = 1.420088 eV
int psi^2 = 6.654603 bohr, psi(0)^2 = 0.172698
rho0 = 0.02595173 1/bohr, A = 0.30218729 hartree
C1 = 0.026295, C3 = -0.107345, C5 = 0.197201 hartree
nc=1: u(0) = -0.833333; tail ratio n=100: phi 0.99965, chi 0.99998
nc=3: u(0) = -0.200076; tail ratio n=100: phi 0.99863, chi 1.00028
identity M=21 nc=3: E_M-E = -1.105094e-05, outer sum = -1.105088e-05 hartree
TC matrix M=3 nc=1, n=-1,0,1 (hartree):
   0.411451  -0.050661   0.087335
   0.149339   0.016667   0.149339
   0.087335  -0.050661   0.411451
M=3: E bare = 0.062431, E TC = 0.050414 hartree
errors (hartree): M, bare, C1/M, TC nc=1, TC nc=3, C3/M^3
  11 2.4952e-03 2.3904e-03 -7.5668e-05 -6.8795e-05 -8.0650e-05
  21 1.2807e-03 1.2521e-03 -1.1387e-05 -1.1051e-05 -1.1591e-05
  41 6.4881e-04 6.4133e-04 -1.5503e-06 -1.5383e-06 -1.5575e-06
  81 3.2654e-04 3.2462e-04 -2.0175e-07 -2.0136e-07 -2.0199e-07
 161 1.6380e-04 1.6332e-04 -2.5714e-08 -2.5702e-08 -2.5722e-08
slope M=401..801 bare: -1.0009
slope M=401..801 TC nc=1: -2.9999
slope M=401..801 TC nc=3: -2.9999
bare: limit of err*M = 0.026295 hartree
TC nc=1: err*M^3 at 801 = -0.107344 hartree
   rel. remainder*M^2 at 101,201,401: -7.7 -7.7 -7.7
TC nc=3: err*M^3 at 801 = -0.107342 hartree
   rel. remainder*M^2 at 101,201,401: -20.4 -20.2 -20.0
1e-6 hartree: bare M = 26295 (err 1.0000e-06)
1e-6 hartree: TC nc=1 M = 49, formula 47.5
alpha=0.5: limit err*M/C1 = 0.7500, formula 0.7500
cut (u')^2 sum: limit err*M/C1 = 0.9983
excited even g=1.0: E = 0.55706462, A = 0.807065 hartree, rho0 = 0.122828 1/bohr
   nc=2 err*M^3 at 801 = -1.356881, formula -1.356891 hartree
attractive g=-0.4: E = -0.05756915, A = -0.017569 hartree, rho0 = 0.200000 1/bohr
   nc=2 err*M^3 at 801 = 0.007696, formula 0.007696 hartree
odd state: E = 0.39478418, err*M^3 = -1.080762, formula -1.080759 hartree
Rayleigh error M=21: 1.2079e-07, M=41: 3.1924e-09 hartree
Rayleigh: limit of err*M^5 = 0.19880 hartree
```
